# Why In-Phase Meanders of One-Sided Steps Grow Against Capillary Detachment: verification in Python

```python
"""Meandering of a train of one-sided atomic steps during growth.

Result under test: for steps h_n = eps*exp(i q x), h_(n+1) = ratio*h_n,
  sigma/(Omega F) = k tanh k - 1 + ratio/cosh k - cap k^3 tanh k,
with k = q*l, l = terrace width, F = flux, Omega = area per atom,
cap = D c_eq Gamma/(F l^3), D = adatom diffusivity, c_eq = equilibrium
adatom density, Gamma = Omega*stiffness/(k_B T).
Each step exchanges atoms with its lower terrace (toward +y) only.
The reference is a spectral solution of the full curved-terrace problem.
Scaled units there: length l, density F l^2/D, speed Omega F l.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def terrace_speed(k, amp, cap, ratio=1.0, leak=0.0, lateral=1.0,
                  nx=15, ny=16):
    """Local dh/dt of a step, from the diffusion problem on a curved terrace.

    leak = l/(l+d): 0 reflecting descending edge, 1 perfect exchange there
    (d = edge-barrier length; leak > 0 is used for in-phase trains only).
    lateral scales diffusion along x. nx must be odd.
    """
    theta = 2*np.pi*np.arange(nx)/nx
    diff = theta[:, None] - theta[None, :]
    sign = (-1.0)**(np.arange(nx)[:, None] - np.arange(nx)[None, :])
    safe = np.where(np.eye(nx) > 0, 1.0, np.sin(diff/2))
    d_x = k*np.where(np.eye(nx) > 0, 0.0, 0.5*sign/safe)
    nodes = np.cos(np.pi*np.arange(ny + 1)/ny)
    weight = np.ones(ny + 1)
    weight[[0, -1]] = 2.0
    weight *= (-1.0)**np.arange(ny + 1)
    d_node = np.outer(weight, 1/weight)/(
        nodes[:, None] - nodes[None, :] + np.eye(ny + 1))
    d_node -= np.diag(d_node.sum(axis=1))
    eta, d_eta = (1 - nodes)/2, -2*d_node

    def shape(factor):
        wave = amp*factor*np.exp(1j*theta)
        h, slope, second = wave.real, (1j*k*wave).real, (-k*k*wave).real
        return h, slope, -second/(1 + slope**2)**1.5

    h1, s1, curv1 = shape(1.0)
    h2, s2, curv2 = shape(ratio)
    width = 1 + h2 - h1
    eta_x = -(s1[:, None] + eta[None, :]*(s2 - s1)[:, None])/width[:, None]
    op_eta = np.kron(np.eye(nx), d_eta)
    grad_x = np.kron(d_x, np.eye(ny + 1)) + eta_x.ravel()[:, None]*op_eta
    grad_y = op_eta/np.repeat(width, ny + 1)[:, None]
    matrix = lateral*grad_x @ grad_x + grad_y @ grad_y
    rhs = -np.ones(nx*(ny + 1))
    low = np.arange(nx)*(ny + 1)
    top = low + ny
    flux_low = grad_y[low] - lateral*s1[:, None]*grad_x[low]
    flux_top = grad_y[top] - lateral*s2[:, None]*grad_x[top]
    identity = np.eye(nx*(ny + 1))
    matrix[low], rhs[low] = identity[low], cap*curv1
    matrix[top] = (leak*identity[top]
                   + (1 - leak)*flux_top/np.sqrt(1 + s2**2)[:, None])
    rhs[top] = leak*cap*curv2
    density = np.linalg.solve(matrix, rhs)
    return flux_low @ density - flux_top @ density


def solved_growth(k, cap, amp=1e-4, **options):
    speed = terrace_speed(k, amp, cap, **options)
    theta = 2*np.pi*np.arange(len(speed))/len(speed)
    return 2*np.mean(speed*np.exp(-1j*theta))/amp


def formula_growth(k, cap, ratio=1.0):
    return (k*np.tanh(k) - 1 + ratio/np.cosh(k) - cap*k**3*np.tanh(k))


# Growth law against the full problem, for several neighbour phases
largest_error = 0.0
for k in (0.3, 1.0, 3.0):
    for cap in (0.0, 0.3):
        for ratio in (1.0, 0.0, 1j, -1.0):
            reference = solved_growth(k, cap, ratio=ratio)
            predicted = formula_growth(k, cap, ratio)
            error = abs(reference - predicted)/(1 + abs(predicted))
            largest_error = max(largest_error, error)
assert largest_error < 1e-5

# Mass balance: mean speed equals all atoms landing on one terrace
assert abs(np.mean(terrace_speed(1.0, 0.1, 0.3)) - 1) < 1e-6
# No lateral diffusion: no extra collection by a bulge
no_lateral = solved_growth(1.0, 0.0, lateral=0.0).real
assert abs(no_lateral) < 1e-5
# Equal exchange from both sides: the drive cancels
two_sided = [solved_growth(k, 0.0, leak=1.0).real for k in (0.3, 1.0, 3.0)]
assert max(abs(v) for v in two_sided) < 1e-5
# Leaky edge: long-wave drive reduced by d/(l+d) = 1-leak
for leak in (0.0, 0.3, 0.7):
    drive = solved_growth(0.1, 0.0, leak=leak).real/(0.5*0.1**2)
    assert abs(drive/(1 - leak) - 1) < 1e-2
# Long-wave series of the drive
z = sp.symbols('z')
series = sp.series(z*sp.tanh(z) - 1 + 1/sp.cosh(z), z, 0, 6).removeO()
assert sp.simplify(series - (z**2/2 - z**4/8)) == 0

# Example: bond-counting model, rough values in the GaAs(001) regime
temperature = 900.0       # K
site = 0.40               # nm, surface lattice spacing
layer = 0.28              # nm, step height
terrace = 4.0             # nm
flux = 0.1                # monolayers per second
e_diff = 1.6              # eV, terrace diffusion barrier
e_bond = 0.24             # eV, lateral bond
e_edge = 0.2              # eV, extra barrier at a descending edge
e_desorb = 2.5            # eV, desorption barrier
kt = const.k*temperature/const.e
attempt = 2*const.k*temperature/const.h
area = site**2
diffusivity = area*attempt*np.exp(-e_diff/kt)/4
cover_eq = np.exp(-2*e_bond/kt)
kink = e_bond/2
stiffness = 2*kt*np.sinh(kink/(2*kt))**2/site
jumps = np.arange(-200, 201)
boltz = np.exp(-kink*abs(jumps)/kt)
variance = (jumps**2*boltz).sum()/boltz.sum()
assert abs(stiffness*site*variance/kt - 1) < 1e-10
gamma_len = area*stiffness/kt
cap = diffusivity*cover_eq*gamma_len/(flux*terrace**3)


def fastest(capillary):
    found = minimize_scalar(lambda k: -formula_growth(k, capillary),
                            bounds=(1e-3, 20), method='bounded',
                            options={'xatol': 1e-9})
    return found.x, -found.fun


k_max, rate_max = fastest(cap)
k_cut = brentq(lambda k: formula_growth(k, cap), k_max, 50)
k_long = 1/np.sqrt(4*cap)
k_next = 1/np.sqrt(4*(cap + 0.125))
wave_max = 2*np.pi*terrace/k_max
growth_time = 1/(flux*rate_max)
# Past cutoff a bulge still collects more, yet it decays
beyond_drive = solved_growth(1.2*k_cut, 0.0).real
beyond_net = solved_growth(1.2*k_cut, cap).real
assert beyond_drive > 0 > beyond_net

# Crest and trough of a finite meander
amp_nm = 1.0
amp = amp_nm/terrace
unit = flux*terrace
collect_crest = unit*terrace_speed(k_max, amp, 0.0)[0]
collect_trough = unit*terrace_speed(k_max, -amp, 0.0)[0]
net_crest = unit*terrace_speed(k_max, amp, cap)[0]
net_trough = unit*terrace_speed(k_max, -amp, cap)[0]
fine = unit*terrace_speed(k_max, amp, cap, nx=21, ny=20)[0]
assert abs(fine/net_crest - 1) < 1e-5
assert collect_crest > collect_trough and net_crest > net_trough
straight_crest = unit*terrace_speed(k_max, amp, 0.0, ratio=0.0)[0]
straight_trough = unit*terrace_speed(k_max, -amp, 0.0, ratio=0.0)[0]
assert straight_crest < straight_trough

# Effects left out of the model, and the edge row's share of its smoothing
edge_length = site*(np.exp(e_edge/kt) - 1)
leak_real = terrace/(terrace + edge_length)
leaky = minimize_scalar(lambda k: -solved_growth(k, cap, leak=leak_real).real,
                        bounds=(0.05, 3), method='bounded',
                        options={'xatol': 1e-4})
assert leaky.fun < 0
edge_mobility = diffusivity*np.exp(-e_bond/kt)*np.exp(-e_bond/kt)/site
edge_ratio = edge_mobility/(diffusivity*cover_eq*terrace/area)
supersat = flux*terrace**2/(2*diffusivity*cover_eq)
line_energy = (kink - kt*np.log(boltz.sum()))/site
drive_energy = kt*np.log(1 + supersat)
critical_radius = area*line_energy/drive_energy
barrier = np.pi*line_energy*critical_radius/kt
nucleation = (diffusivity*cover_eq*(1 + supersat)/area**2*np.exp(-barrier)
              * terrace*wave_max/flux)
mean_cover = cover_eq + flux*terrace**2/(3*diffusivity)
desorbed = mean_cover*attempt*np.exp(-e_desorb/kt)/flux
peclet = flux*terrace**2/diffusivity
repulsion = 3*np.pi**2*kt**2/(6*stiffness**2*terrace**2)
k_slow, rate_slow = fastest(cap*np.exp(-0.1/kt))


def show(label, value, unit_name=''):
    print(f'{label}: {value:.4g} {unit_name}'.rstrip())


show('Largest scaled error of growth law', largest_error)
show('Temperature', temperature, 'K')
show('Thermal energy kT', kt, 'eV')
show('Lattice spacing', site, 'nm')
show('Step height', layer, 'nm')
show('Terrace width l', terrace, 'nm')
show('Miscut angle', np.degrees(np.arctan(layer/terrace)), 'degrees')
show('Flux Omega*F', flux, 'monolayers/s')
show('Diffusion barrier', e_diff, 'eV')
show('Lateral bond energy', e_bond, 'eV')
show('Attempt rate 2kT/h', attempt, '1/s')
show('Diffusivity D', diffusivity, 'nm^2/s')
show('Equilibrium coverage Omega*c_eq', cover_eq)
show('Step stiffness', stiffness, 'eV/nm')
show('Capillary length Gamma', gamma_len, 'nm')
show('Capillary number D c_eq Gamma/(F l^3)', cap)
show('Mean step speed', unit, 'nm/s')
show('Fastest k = q l', k_max)
show('Fastest wavelength', wave_max, 'nm')
show('Same, leading long-wave estimate', 2*np.pi*terrace/k_long, 'nm')
show('Same, with next drive term', 2*np.pi*terrace/k_next, 'nm')
show('Cutoff wavelength', 2*np.pi*terrace/k_cut, 'nm')
show('Drive at fastest k', flux*formula_growth(k_max, 0), '1/s')
show('Capillary decay at fastest k',
     flux*(formula_growth(k_max, 0) - rate_max), '1/s')
show('Net growth rate', flux*rate_max, '1/s')
show('Growth time (factor e)', growth_time, 's')
show('Layers deposited in that time', flux*growth_time)
show('Antiphase growth rate', flux*formula_growth(k_max, cap, -1), '1/s')
show('Drive/(Omega F) at 1.2 cutoff k', beyond_drive)
show('Net rate/(Omega F) at 1.2 cutoff k', beyond_net)
show('Meander amplitude', amp_nm, 'nm')
show('Crest speed, collection only', collect_crest, 'nm/s')
show('Trough speed, collection only', collect_trough, 'nm/s')
show('Crest speed change by capillarity', net_crest - collect_crest, 'nm/s')
show('Trough speed change by capillarity', net_trough - collect_trough, 'nm/s')
show('Crest speed, net', net_crest, 'nm/s')
show('Trough speed, net', net_trough, 'nm/s')
show('Crest collection, straight next step', straight_crest, 'nm/s')
show('Trough collection, straight next step', straight_trough, 'nm/s')
show('Descending-edge extra barrier', e_edge, 'eV')
show('Edge-barrier length d', edge_length, 'nm')
show('Long-wave drive factor d/(l+d)', 1 - leak_real)
show('Fastest wavelength, leaky edge', 2*np.pi*terrace/leaky.x, 'nm')
show('Growth time, leaky edge', -1/(flux*leaky.fun), 's')
show('Share of edge row in terrace smoothing', edge_ratio)
show('Largest supersaturation', supersat)
show('Critical island radius', critical_radius, 'nm')
show('Island nucleation barrier', barrier, 'kT')
show('Islands per layer per wavelength (rough)', nucleation)
show('Desorption barrier', e_desorb, 'eV')
show('Desorbed / deposited atoms', desorbed)
show('Step motion during diffusion, V l/D', peclet)
show('Entropic step repulsion / stiffness, isotropic line', repulsion)
show('Gibbs-Thomson exponent at crest',
     gamma_len*(k_max/terrace)**2*amp_nm)
show('Fastest wavelength, diffusion barrier +0.1 eV',
     2*np.pi*terrace/k_slow, 'nm')
show('Growth time, diffusion barrier +0.1 eV', 1/(flux*rate_slow), 's')
print('OK')
```

Running it gives:

```
Largest scaled error of growth law: 5.65e-08
Temperature: 900 K
Thermal energy kT: 0.07756 eV
Lattice spacing: 0.4 nm
Step height: 0.28 nm
Terrace width l: 4 nm
Miscut angle: 4.004 degrees
Flux Omega*F: 0.1 monolayers/s
Diffusion barrier: 1.6 eV
Lateral bond energy: 0.24 eV
Attempt rate 2kT/h: 3.751e+13 1/s
Diffusivity D: 1646 nm^2/s
Equilibrium coverage Omega*c_eq: 0.002052
Step stiffness: 0.2823 eV/nm
Capillary length Gamma: 0.5823 nm
Capillary number D c_eq Gamma/(F l^3): 0.3073
Mean step speed: 0.4 nm/s
Fastest k = q l: 0.9076
Fastest wavelength: 27.69 nm
Same, leading long-wave estimate: 27.87 nm
Same, with next drive term: 33.05 nm
Cutoff wavelength: 18.54 nm
Drive at fastest k: 0.03474 1/s
Capillary decay at fastest k: 0.01654 1/s
Net growth rate: 0.0182 1/s
Growth time (factor e): 54.94 s
Layers deposited in that time: 5.494
Antiphase growth rate: -0.1206 1/s
Drive/(Omega F) at 1.2 cutoff k: 0.8841
Net rate/(Omega F) at 1.2 cutoff k: -0.3401
Meander amplitude: 1 nm
Crest speed, collection only: 0.4313 nm/s
Trough speed, collection only: 0.3629 nm/s
Crest speed change by capillarity: -0.01671 nm/s
Trough speed change by capillarity: 0.01768 nm/s
Crest speed, net: 0.4146 nm/s
Trough speed, net: 0.3806 nm/s
Crest collection, straight next step: 0.3467 nm/s
Trough collection, straight next step: 0.419 nm/s
Descending-edge extra barrier: 0.2 eV
Edge-barrier length d: 4.872 nm
Long-wave drive factor d/(l+d): 0.5492
Fastest wavelength, leaky edge: 37.12 nm
Growth time, leaky edge: 166.7 s
Share of edge row in terrace smoothing: 0.1
Largest supersaturation: 0.2368
Critical island radius: 2.098 nm
Island nucleation barrier: 18.38 kT
Islands per layer per wavelength (rough): 0.00189
Desorption barrier: 2.5 eV
Desorbed / deposited atoms: 0.008923
Step motion during diffusion, V l/D: 0.0009718
Entropic step repulsion / stiffness, isotropic line: 0.02329
Gibbs-Thomson exponent at crest: 0.02998
Fastest wavelength, diffusion barrier +0.1 eV: 13.98 nm
Growth time, diffusion barrier +0.1 eV: 17.9 s
OK
```
